# Orthogonal orbitals in the graphene π bands

The nearest-neighbour dispersion $E_0(\mathbf k)=\pm t|f(\mathbf k)|$ takes the $p_z$ orbitals of neighbouring atoms to be orthogonal. If they have an overlap $s$ instead, each level moves to

$$E=\frac{E_0}{1-sE_0/t}=E_0+\frac{sE_0^2}{t}+O(s^2).$$

The first correction raises both bands. For $t$ = 2.7 eV and an assumed overlap $s$ = 0.1, it is 2.43 eV at Γ, 0.270 eV at M and zero at K. These energies belong to the model with that overlap.

## Conventions

- The lattice constant is $a$ = 0.246 nm, and $x$ runs along a zigzag direction.
- Each atom carries one real, normalised $p_z$ orbital. Its on-site energy is the zero of energy.
- Between nearest neighbours, the Hamiltonian element is $-t$ with $t>0$, and the overlap is $s$.
- All elements of the Hamiltonian and of the overlap between more distant atoms are set to zero.
- The value of $t$ is held fixed when $s$ is switched on.
- The special points are $\Gamma=(0,0)$, $M=(0,\,2\pi/(\sqrt3a))$ and $K=(4\pi/(3a),\,0)$.

The zero of energy matters once $s\neq0$. Adding a constant $c$ to the Hamiltonian changes the on-site element to $c$ and the neighbour element to $-t+cs$. The number $t$ on this page is therefore read off after the on-site energy has been set to zero.

## Where the assumption enters

Form one Bloch sum per sublattice from $N$ unit cells:

$$\Phi_A=\frac1{\sqrt N}\sum_{\mathbf R_A}e^{i\mathbf k\cdot\mathbf R_A}\varphi(\mathbf r-\mathbf R_A),$$

and likewise $\Phi_B$. Insert $\psi=c_A\Phi_A+c_B\Phi_B$ into the Schrödinger equation and project onto $\Phi_A$ and $\Phi_B$. The result is a generalised eigenvalue problem,

$$\mathcal H\,c=E\,\mathcal S\,c .$$

An A atom has B neighbours at $(0,\,a/\sqrt3)$ and $(\pm a/2,\,-a/(2\sqrt3))$. Summing the Bloch phases over these three gives

$$f(\mathbf k)=e^{ik_ya/\sqrt3}+2e^{-ik_ya/(2\sqrt3)}\cos\frac{k_xa}{2}.$$

The same sum multiplies the hopping and the overlap, because both connect the same pairs of atoms. Hence

$$\mathcal H=-tF,\qquad \mathcal S=1+sF,\qquad F=\begin{pmatrix}0&f\\ f^*&0\end{pmatrix}.$$

**The assumption is the step $\mathcal S=1$, that is, $s=0$.** The problem then becomes an ordinary one. The eigenvalues of $F$ are $\pm|f|$, so $E_0=\pm t|f|$ with

$$|f|^2=1+4\cos\frac{\sqrt3k_ya}{2}\cos\frac{k_xa}{2}+4\cos^2\frac{k_xa}{2}.$$

This gives $|f|=3$ at Γ, $|f|=1$ at M and $|f|=0$ at K.

The sign of $s$ follows from the shape of the orbitals. Write $\varphi=z\,g(r)$ with a positive radial factor $g$ and $z$ measured from the plane of the atoms. The product of two such orbitals on neighbouring atoms is $z^2$ times two positive factors. It is nowhere negative, so its integral $s$ is positive.

## Keeping the overlap

Both matrices are functions of $F$, so an eigenvector of $F$ with eigenvalue $\lambda=\pm|f|$ solves the full problem as well:

$$-t\lambda=E(1+s\lambda)\quad\Rightarrow\quad E=-\frac{t\lambda}{1+s\lambda}.$$

Since $E_0=-t\lambda$, this is the formula at the top of the page. Written out for the upper and lower band,

$$E_+=\frac{t|f|}{1-s|f|},\qquad E_-=-\frac{t|f|}{1+s|f|}.$$

The overlap matrix must have positive eigenvalues $1\pm s|f|$. The three phases in $f$ give $|f|\le3$, and Γ reaches this bound, so the condition over the whole zone is $s<1/3$. The assumed overlap meets it.

Under that condition the denominator can be expanded as a geometric series:

$$E_\pm=\pm t|f|+st|f|^2\pm s^2t|f|^3+\dots$$

The first correction is therefore

$$\boxed{\delta E=st|f|^2=\frac{sE_0^2}{t}}$$

with the same sign in both bands.

The sign can be read from the normalisation. For a coefficient vector of unit length, the state has norm squared $1+s\lambda$. In the lower band $\lambda=+|f|$, the norm squared exceeds 1, and dividing by it brings the negative energy closer to zero. In the upper band $\lambda=-|f|$, the norm squared is below 1, and dividing by it pushes the positive energy further from zero. Both levels go up.

## What changes and what stays

**The symmetry between the bands is lost.** At $s=0$ the two energies at each $\mathbf k$ are opposite. With overlap, their mean is $st|f|^2$ to first order.

**The splitting has no first-order change.** Subtracting the two energies gives

$$E_+-E_-=\frac{2t|f|}{1-s^2|f|^2},$$

which contains even powers of $s$ alone.

**A new value of $t$ cannot absorb the correction.** Changing $t$ moves the two bands in opposite directions, whereas $\delta E$ moves them in the same direction.

**The constant-energy contours keep their shapes.** Within a band, $E$ depends on $\mathbf k$ through $|f|$ and is a monotonic function of it. Each contour of $E$ is thus a contour of $|f|$ with a new energy label. The crossing at K stays at $E=0$.

## The correction as a second-neighbour hopping

The generalised problem becomes an ordinary one for the coefficients $c'=\mathcal S^{1/2}c$, with the Hamiltonian

$$\mathcal H'=\mathcal S^{-1/2}\mathcal H\,\mathcal S^{-1/2}=-tF+stF^2+O(s^2).$$

Here $F^2=|f|^2\,1$, so the correction is diagonal in the sublattice index. Using $4\cos^2(k_xa/2)=2+2\cos k_xa$,

$$|f|^2=3+2\cos k_xa+4\cos\frac{k_xa}{2}\cos\frac{\sqrt3k_ya}{2}=3+\sum_{j=1}^{6}e^{i\mathbf k\cdot\mathbf R_j},$$

where the $\mathbf R_j$ lead to the six second neighbours, all on the same sublattice. In the orthogonalised basis, the overlap therefore appears as two terms:

| Term in $\mathcal H'$ | Expression | Value in the model (eV) |
|---|---|---|
| On-site energy | $3st$ | 0.810 |
| Second-neighbour element | $st$ | 0.270 |

At K the six phases add up to $-3$, and the two terms cancel. Averaged over the Brillouin zone, the six phases vanish, so the mean first-order shift of each band is $3st$.

This form has a consequence for fits. Suppose the model also had a small second-neighbour Hamiltonian element $h$. It would add $h(|f|^2-3)$ to the diagonal. To first order in $s$ and $h$, the diagonal is then $(st+h)|f|^2-3h$. Up to a constant, the bands depend on the sum $st+h$, so their shape at this order does not determine $s$ and $h$ separately.

## How large it is

Relative to the size of the uncorrected energy, the first correction is $\delta E/|E_0|=s|f|$. This is 30 % at Γ and 10 % at M.

The full shift follows from the closed formula:

$$E-E_0=\frac{\delta E}{1-sE_0/t}.$$

It is larger than $\delta E$ in the upper band and smaller in the lower band. All energies in the table are in eV.

| Point | $\lvert f\rvert$ | $\lvert E_0\rvert$ | First correction $\delta E$ | Full shift, upper band | Full shift, lower band |
|---|---|---|---|---|---|
| Γ | 3 | 8.10 | 2.43 | 3.47 | 1.87 |
| M | 1 | 2.7 | 0.270 | 0.300 | 0.245 |
| K | 0 | 0 | 0 | 0 | 0 |

With the full formula, the levels at Γ lie at 11.6 eV and −6.23 eV. Without overlap they lie at plus and minus 8.10 eV.

### Close to K

Let $\mathbf q$ be the wavevector measured from K. Expanding $|f|^2$ to second order gives $|f|^2=\tfrac34a^2q^2+O(q^3)$, and therefore

$$E_0=\pm\frac{\sqrt3}{2}ta\,q+O(q^2),\qquad \delta E=\frac34\,st\,a^2q^2+O(q^3).$$

The correction starts at second order in $q$, so the slope of the cone at K is unchanged.

Take a state with $|E_0|$ = 0.3 eV. In the linear relation it lies at $q$ = 0.522 nm⁻¹. The first correction there is $sE_0^2/t$ = 3.33 meV, or 1.11 % of $|E_0|$.

The group velocity follows by differentiating the closed formula:

$$\mathbf v=\frac1\hbar\nabla_{\mathbf k}E=\frac{\mathbf v_0}{(1-sE_0/t)^2},$$

where $\mathbf v_0$ is the velocity without overlap. At the same $\mathbf k$, the speeds in the upper and lower band have the ratio

$$\frac{v_+}{v_-}=\left(\frac{1+s|f|}{1-s|f|}\right)^2=1+4s|f|+O(s^2).$$

For the state above, the ratio is 1.045. Without overlap it is 1.

## Check your understanding

**Question.** Suppose the splitting at M is known to be $\Delta$, and the overlap is $s$. Which $t$ should enter the formulas, and what is the mean of the two levels at M?

**Answer.** Setting $|f|=1$ in the splitting gives $t=\tfrac12\Delta(1-s^2)$. The mean of the two levels is

$$\frac{E_++E_-}{2}=\frac{st}{1-s^2}=\frac{s\Delta}{2}.$$

The splitting fixes $t$ up to a second-order change, while the mean level carries the first-order effect of the overlap.